# Angular-momentum truncation error in KKR bands of an fcc muffin-tin model: verification in Python

```python
"""Angular-momentum truncation of KKR for an fcc muffin-tin model (Rydberg units).
Well V=-V0(1-r^2/s^2)^2.  Tests: phase shifts (series vs ODE, integral identity, small-x
and Born limits), one-neighbour structure constant, Ewald independence, KKR(lmax) vs
plane-wave diagonalization of V*P(l<=lmax) and of the full V, tail weights and norm,
first-order fold-down error formula, parity rule, plane-wave estimate."""
import numpy as np
from math import factorial, comb, pi, sqrt
from scipy.special import spherical_jn as jn, spherical_yn as yn, lpmv, eval_legendre
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc

bohr = pc['Bohr radius'][0]*1e10
Ry_eV = pc['Rydberg constant times hc in eV'][0]
a = 4.05/bohr; s = a/(2*sqrt(2)); Om = a**3/4; V0 = 1.2; LM = 6; g = 2*pi/a
ls = np.arange(LM+1)
def dfac(n): return 1.0 if n <= 0 else n*dfac(n-2)
dfp = np.array([dfac(2*l+1) for l in ls]); dfm = np.array([dfac(2*l-1) for l in ls])
def lidx(lm): return np.array([l for l in range(lm+1) for m in range(2*l+1)])
xg, wg = np.polynomial.legendre.leggauss(40)
rg = s*(xg+1)/2; wr = wg*s/2; Vg = -V0*(1-(rg/s)**2)**2

def series(E, v0):   # R_l = (r/s)^l sum_n c_n (r/s)^(2n)
    c = np.zeros((60, LM+1)); c[0] = 1
    for n in range(59):
        rhs = -(v0+E)*c[n] + (2*v0*c[n-1] if n > 0 else 0) - (v0*c[n-2] if n > 1 else 0)
        c[n+1] = s*s*rhs/((2*n+2)*(2*n+2*ls+3))
    return c
def match(R, sRp, E, l):
    x = sqrt(E)*s
    return (sRp*jn(l, x)-R*x*jn(l, x, True))/(sRp*yn(l, x)-R*x*yn(l, x, True))
def tand(E, v0=V0):
    c = series(E, v0); R = c.sum(0)
    return match(R, ls*R+(2*np.arange(60)[:, None]*c).sum(0), E, ls)
def born(E, v0):
    return v0*s*s*(sqrt(E)*s)**(2*ls+1)/dfp**2*8/((2*ls+3)*(2*ls+5)*(2*ls+7))

# ---- phase-shift tests
E0 = 0.65; k0 = sqrt(E0); x0 = k0*s; t0 = tand(E0); c0 = series(E0, V0)
for l in range(5):
    f = lambda r, y: [y[1], -(2*l+2)/r*y[1]+(-V0*(1-(r/s)**2)**2-E0)*y[0]]
    y = solve_ivp(f, [1e-4, s], [1, -(V0+E0)*1e-4/(2*l+3)], method='DOP853',
                  rtol=1e-11, atol=1e-13).y[:, -1]
    assert abs(match(y[0], l*y[0]+s*y[1], E0, l)/t0[l]-1) < 1e-6
for l in range(1, LM+1):
    R = (rg/s)**l*np.polyval(c0[::-1, l], (rg/s)**2)
    R *= (jn(l, x0)-t0[l]*yn(l, x0))/c0[:, l].sum()
    assert abs(-k0*np.sum(wr*rg**2*jn(l, k0*rg)*Vg*R)/t0[l]-1) < 1e-8
xs = 0.05
lead = -xs**(2*ls+1)/(dfp*dfm)*(1-xs**2*(2*ls+1)/((2*ls+3)*(2*ls-1)))
assert np.all(abs(jn(ls, xs)/yn(ls, xs)/lead-1) < xs**4)
assert np.all(abs(tand(1e-4, 1e-4)/born(1e-4, 1e-4)-1) < 1e-3)
assert np.all(abs(np.log(t0[3:]/born(E0, V0)[3:])) < np.log(2))

# ---- real harmonics, Gaunt coefficients, Ewald structure constants
def ylm(lm, v):
    ct = np.clip(v[:, 2]/np.linalg.norm(v, axis=1), -1, 1); ph = np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros(((lm+1)**2, len(v)))
    for l in range(lm+1):
        for m in range(l+1):
            p = sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m))*lpmv(m, l, ct)
            if m == 0: Y[l*l+l] = p
            else: Y[l*l+l+m] = sqrt(2)*p*np.cos(m*ph); Y[l*l+l-m] = sqrt(2)*p*np.sin(m*ph)
    return Y
ct, wt = np.polynomial.legendre.leggauss(14); ph = 2*pi*np.arange(28)/28; st = np.sqrt(1-ct**2)
dirs = np.array([[b*np.cos(p), b*np.sin(p), c] for c, b in zip(ct, st) for p in ph])
wd = np.repeat(wt, 28)*2*pi/28; Yd = ylm(2*LM, dirs); nL = (LM+1)**2
C = ((Yd[:nL, None, :]*Yd[None, :nL, :]).reshape(nL*nL, -1)*wd) @ Yd.T
l1 = lidx(LM); l2 = lidx(2*LM)
C = C.reshape(nL, nL, -1)
tri = (l2[None, None, :] <= l1[:, None, None]+l1[None, :, None])
C = np.where(tri & (abs(C) > 1e-13), C, 0.0)   # remove round-off in forbidden entries
grid = lambda n: np.array(np.meshgrid(*[np.arange(-n, n+1)]*3)).reshape(3, -1).T
n3 = grid(12); Gall = g*n3[(n3[:, 0] % 2 == n3[:, 1] % 2) & (n3[:, 1] % 2 == n3[:, 2] % 2)]
n3 = grid(4); Rv = a/2*n3[n3.sum(1) % 2 == 0]; Rn = np.linalg.norm(Rv, axis=1)
keep = (Rn > 0.1) & (Rn < 15.2); Rv = Rv[keep]; Rn = Rn[keep]; YR = ylm(2*LM, Rv)
def waves(k, cut):
    K = k+Gall; return K[np.linalg.norm(K, axis=1) < cut]
def structure(k, eta=1.0):
    K = waves(k, 8.5); K2 = (K**2).sum(1); YK = ylm(2*LM, K)*np.sqrt(K2)**l2[:, None]
    T = 1/eta; xt, w = np.polynomial.legendre.leggauss(80); t = T*(xt+1)/2; w = w*T/2
    PF = np.zeros((len(l2), len(t)))
    for l in range(2*LM+1):
        F = np.exp(-(l+1.5)*np.log(t)[None, :]-Rn[:, None]**2/(4*t))*w
        PF[l2 == l] = (YR[l2 == l]*Rn**l*np.real((-1j)**l*np.exp(1j*(Rv @ k)))) @ F
    def B(E):
        kap = sqrt(E)
        D = -4*pi/Om*kap**(-1.0*l2)*(YK @ (np.exp(-(K2-E)*T)/(K2-E)))
        D += -(4*pi)**-0.5*(2*kap)**(-1.0*l2)*(PF @ np.exp(E*t))
        D[0] -= sum(E**n*T**(n-.5)/(factorial(n)*(n-.5)) for n in range(30))/(4*pi)
        return 4*pi*(C @ D)
    return B
def kkr(B, E, lm):   # Newton on the eigenvalue nearest zero; returns E, q, N
    n = (lm+1)**2; S = ((sqrt(E)*s)**ls/dfp)[l1[:n]]; h = 1e-5
    M = lambda e: B(e)[:n, :n]+np.diag((sqrt(e)/tand(e))[l1[:n]])
    for it in range(4):
        w, U = np.linalg.eigh(S[:, None]*M(E)*S[None, :]); i = np.argmin(abs(w)); q = S*U[:, i]
        slope = q @ (M(E+h)-M(E-h)) @ q/(2*h); E -= w[i]/slope
    assert abs(w[i]/slope) < 1e-9 and slope < 0
    return E, q, -slope

# one neighbour on the z axis, kappa -> 0, against the binomial formula
ks = 1e-3; Rnn = 2*s; Dz = ks*yn(l2, ks*Rnn)*ylm(2*LM, np.array([[0, 0, 1.0]]))[:, 0]
nb = np.array([comb(2*l, l)/((2*l+1)*Rnn**(2*l+1)) for l in range(LM+1)])
for l in range(LM+1):
    b = 4*pi*np.sum(np.real((-1j)**l2)*C[l*l+l, l*l+l]*Dz)
    assert abs(abs(b)*(ks**l/dfp[l])**2/nb[l]-1) < 1e-4

print(f"bohr={bohr:.6f} A, Ry={Ry_eV:.5f} eV, a=4.05 A={a:.4f} bohr, V0={V0} Ry")
print(f"s={s:.4f} bohr, R=2s={2*s:.4f} bohr, Omega={Om:.3f} bohr^3, V0*s^2={V0*s*s:.4f}")
print(f"cell average of V={-V0*4*pi*s**3*8/105/Om:.4f} Ry; E={E0} Ry, kappa={k0:.4f}/bohr, x={x0:.4f}")
print("l  x^(2l+1)/!!!!  |j/n| hard  match factor  Born est.  exact tan(delta)")
hs = jn(ls, x0)/yn(ls, x0)
for l in ls: print(f"{l} {x0**(2*l+1)/(dfp[l]*dfm[l]):10.3e} {abs(hs[l]):10.3e} "
                   f"{t0[l]/hs[l]:10.3e} {born(E0, V0)[l]:10.3e} {t0[l]:10.3e}")
print("one-neighbour |t B| (kappa->0): l, hard sphere, well (Born)")
for l in (2, 3, 4, 5):
    bj = nb[l]*s**(2*l)
    print(f"{l} {bj*(2*l+1)*s:.4f} {bj*V0*s**3*8/((2*l+3)*(2*l+5)*(2*l+7)):.3e}")

# ---- bands: KKR against plane waves
detail = []; worst = 0; emax = {lm: 0 for lm in range(1, 5)}
print("state: E_full(PW), E_KKR(6) in Ry; E(lmax)-E(6) in mRy for lmax=1..4")
for kk, names in (((.5, .5, .5), ("L1", "L2'")), ((1, 0, 0), ("X1", "X4'")), ((1, .5, 0), ("W1", "W3"))):
    k = g*np.array(kk, float); B = structure(k); Kmin = np.linalg.norm(k)
    S = ((sqrt(.5)*s)**ls/dfp)[l1]
    assert abs(S[:, None]*(B(.5)-structure(k, 1.3)(.5))*S[None, :]).max() < 1e-7
    K = waves(k, 7.0); Kn = np.linalg.norm(K, axis=1)
    cs = np.clip(K @ K.T/np.outer(Kn, Kn), -1, 1); Vl = []
    for l in ls:
        J = jn(l, Kn[:, None]*rg)
        Vl.append(4*pi*(2*l+1)/Om*eval_legendre(l, cs)*((J*wr*rg**2*Vg) @ J.T))
    y = s*np.linalg.norm(K[:, None]-K[None, :], axis=2); ys = np.where(y < 1e-8, 1.0, y)
    Vf = -V0*4*pi*s**3*8/Om*np.where(y < 1e-8, 1/105, jn(3, ys)/ys**3)
    ef, vf = eigh(np.diag(Kn**2)+Vf, subset_by_index=[0, 4])
    pw = {lm: eigh(np.diag(Kn**2)+sum(Vl[:lm+1]), subset_by_index=[0, 4]) for lm in (1, 2, 3, 4, 6)}
    for ib, name in enumerate(names):
        if name == "W3": ib = int(np.argmax(np.diff(ef) < 1e-8)); assert ib > 0
        Ek = {}; first = {}
        for lm in (6, 1, 2, 3, 4):
            e, v = pw[lm]; i = np.argmax(abs(vf[:, ib] @ v))
            E, q, N = kkr(B, e[i], lm); Ek[lm] = E
            worst = max(worst, abs(E-e[i])); assert abs(E-e[i]) < 2e-6
            if lm == 6: continue
            n = (lm+1)**2; Bm = B(E); td = tand(E); kap = sqrt(E)
            A2 = np.bincount(l1[n:], (Bm[n:, :n] @ q)**2, LM+1)/N
            first[lm] = np.sum(A2*td)/kap; ex = E-Ek[6]; emax[lm] = max(emax[lm], ex)
            assert abs(first[lm]-ex) < (0.2 if lm == 1 else 0.05)*abs(ex)+1e-9
            if lm == 2:
                for l in (3, 4):   # tail weight and norm N from the plane-wave eigenvector
                    tail = A2[l]*np.sum(wr*rg**2*Vg*jn(l, kap*rg)**2)
                    assert abs(v[:, i] @ Vl[l] @ v[:, i]-tail) < 5e-3*abs(tail)+1e-7
                rt = np.sqrt(abs(td)/kap)[l1[n:]]
                nrm = np.linalg.norm(rt[:, None]*Bm[n:, n:]*rt[None, :], 2); assert nrm < 0.15
                detail.append((name, E, kap, Kmin, A2, td, nrm, ex))
        assert abs(Ek[6]-ef[ib]) < 2e-6
        if name in ("L1", "X1"): assert abs(Ek[2]-Ek[3]) < 1e-9
        if name in ("L2'", "X4'"): assert abs(Ek[1]-Ek[2]) < 1e-9
        print(f"{name:4s}{ef[ib]:.6f} {Ek[6]:.6f} exact:", *[f"{1e3*(Ek[m]-Ek[6]):9.5f}" for m in range(1, 5)])
        print(f"{'':22s}first:", *[f"{1e3*first[m]:9.5f}" for m in range(1, 5)])
print(f"plane waves at W: {len(K)} (cutoff 7/bohr); max |KKR-PW| = {worst:.1e} Ry")
for lm in emax: print(f"largest error lmax={lm}: {1e3*emax[lm]:.4f} mRy = {1e3*Ry_eV*emax[lm]:.3f} meV")
for name, E, kap, Kmin, A2, td, nrm, ex in detail:
    print(f"{name} lmax=2: E={E:.5f} Ry kappa={kap:.4f} K={Kmin:.4f} /bohr x={kap*s:.4f} |tB_HH|={nrm:.4f}")
    if name in ("X4'", "W3"):
        for l in range(3, 7):
            print(f"  l={l} |A|^2/N={A2[l]:.4e} bohr^-3 tan={td[l]:.4e} dE={1e3*A2[l]*td[l]/kap:.5f} mRy")
    if name in ("X4'", "L2'"):
        amp = 2*4*pi*7/Om*(Kmin/kap)**6; est = amp*td[3]/kap
        hard = amp*abs(jn(3, kap*s)/yn(3, kap*s))/kap
        assert 0.5 < ex/est < 2
        print(f"  estimate l=3: |A|^2/N={amp:.4f} bohr^-3 tan={td[3]:.4e} dE={1e3*est:.4f} mRy,"
              f" exact {1e3*ex:.4f}, hard sphere {1e3*hard:.1f} mRy")
print("ALL CHECKS PASSED")
```

It prints:

```
bohr=0.529177 A, Ry=13.60569 eV, a=4.05 A=7.6534 bohr, V0=1.2 Ry
s=2.7059 bohr, R=2s=5.4118 bohr, Omega=112.073 bohr^3, V0*s^2=8.7862
cell average of V=-0.2031 Ry; E=0.65 Ry, kappa=0.8062/bohr, x=2.1816
l  x^(2l+1)/!!!!  |j/n| hard  match factor  Born est.  exact tan(delta)
0  2.182e+00  1.428e+00  9.567e-01  1.460e+00  1.367e+00
1  3.461e+00  1.706e+00 -1.436e-01  2.574e-01  2.449e-01
2  1.098e+00  3.630e-01 -4.871e-02  2.227e-02  1.768e-02
3  1.493e-01  6.549e-02 -1.367e-02  1.165e-03  8.954e-04
4  1.128e-02  6.244e-03 -5.106e-03  4.107e-05  3.188e-05
5  5.422e-04  3.417e-04 -2.417e-03  1.045e-06  8.260e-07
6  1.805e-05  1.231e-05 -1.316e-03  2.014e-08  1.620e-08
one-neighbour |t B| (kappa->0): l, hard sphere, well (Born)
2 0.1875 3.804e-03
3 0.1563 1.219e-03
4 0.1367 4.978e-04
5 0.1230 2.372e-04
state: E_full(PW), E_KKR(6) in Ry; E(lmax)-E(6) in mRy for lmax=1..4
L1  0.153870 0.153870 exact:   7.04320   0.03717   0.03717   0.00065
                      first:   7.09240   0.03711   0.03711   0.00065
L2' 0.371332 0.371332 exact:   0.67358   0.67358   0.00103   0.00103
                      first:   0.67589   0.67589   0.00103   0.00103
X1  0.304766 0.304766 exact:   7.26639   0.14131   0.14131   0.00016
                      first:   7.20830   0.14124   0.14124   0.00016
X4' 0.514706 0.514706 exact:   1.54088   1.54088   0.00188   0.00188
                      first:   1.54777   1.54777   0.00188   0.00188
W1  0.354805 0.354805 exact:   2.27346   1.40778   0.07240   0.00583
                      first:   2.27726   1.40857   0.07249   0.00583
W3  0.681891 0.681891 exact:  13.98106   1.03036   0.11817   0.00330
                      first:  14.40605   1.03338   0.11826   0.00330
plane waves at W: 648 (cutoff 7/bohr); max |KKR-PW| = 9.3e-08 Ry
largest error lmax=1: 13.9811 mRy = 190.222 meV
largest error lmax=2: 1.5409 mRy = 20.965 meV
largest error lmax=3: 0.1413 mRy = 1.923 meV
largest error lmax=4: 0.0058 mRy = 0.079 meV
L1 lmax=2: E=0.15391 Ry kappa=0.3923 K=0.7110 /bohr x=1.0615 |tB_HH|=0.0075
L2' lmax=2: E=0.37201 Ry kappa=0.6099 K=0.7110 /bohr x=1.6504 |tB_HH|=0.0097
  estimate l=3: |A|^2/N=3.9385 bohr^-3 tan=1.4468e-04 dE=0.9342 mRy, exact 0.6736, hard sphere 86.6 mRy
X1 lmax=2: E=0.30491 Ry kappa=0.5522 K=0.8210 /bohr x=1.4941 |tB_HH|=0.0043
X4' lmax=2: E=0.51625 Ry kappa=0.7185 K=0.8210 /bohr x=1.9442 |tB_HH|=0.0079
  l=3 |A|^2/N=2.6093e+00 bohr^-3 tan=4.2563e-04 dE=1.54574 mRy
  l=4 |A|^2/N=2.2824e-31 bohr^-3 tan=1.1968e-05 dE=0.00000 mRy
  l=5 |A|^2/N=5.9712e+00 bohr^-3 tan=2.4490e-07 dE=0.00204 mRy
  l=6 |A|^2/N=1.4535e-29 bohr^-3 tan=3.7977e-09 dE=0.00000 mRy
  estimate l=3: |A|^2/N=3.4932 bohr^-3 tan=4.2563e-04 dE=2.0693 mRy, exact 1.5409, hard sphere 169.8 mRy
W1 lmax=2: E=0.35621 Ry kappa=0.5968 K=0.9179 /bohr x=1.6150 |tB_HH|=0.0050
W3 lmax=2: E=0.68292 Ry kappa=0.8264 K=0.9179 /bohr x=2.2361 |tB_HH|=0.0182
  l=3 |A|^2/N=7.2163e-01 bohr^-3 tan=1.0482e-03 dE=0.91529 mRy
  l=4 |A|^2/N=2.4134e+00 bohr^-3 tan=3.9264e-05 dE=0.11467 mRy
  l=5 |A|^2/N=2.4645e+00 bohr^-3 tan=1.0702e-06 dE=0.00319 mRy
  l=6 |A|^2/N=8.6053e+00 bohr^-3 tan=2.2084e-08 dE=0.00023 mRy
ALL CHECKS PASSED
```
